# Do zero forces make planar ammonia a minimum?: test program

```python
"""
Result under test: planar NH3, optimized in D3h, has zero forces but is a
first-order saddle; its negative mode leads to a pyramidal minimum.
Level: restricted Hartree-Fock, 6-31G** basis with five spherical d functions
on N (PySCF's default, not the usual six Cartesian ones), Hartree atomic units.
rho = distance of each H from the threefold axis
h   = height of N above the plane of the three H atoms
k   = second derivative of the energy with respect to h at the plane
mu  = reduced mass of the umbrella motion, 1/mu = 1/m_N + 1/(3 m_H)
Claims: the z block of the planar Hessian is k*outer(u,u) with
u = (1,-1/3,-1/3,-1/3); its nonzero eigenvalue is 4k/3; omega^2 = k/mu.
"""
import numpy as np
from scipy.constants import physical_constants, N_A
from scipy.linalg import null_space
from scipy.optimize import minimize, newton, root
from pyscf import gto, scf, lib
from pyscf.hessian import rhf as rhf_hessian

lib.num_threads(1)
SYMBOLS = ["N", "H", "H", "H"]
ANGLES = 2 * np.pi * np.arange(3) / 3
RADIAL = np.zeros((4, 3))
RADIAL[1:, 0] = np.cos(ANGLES)
RADIAL[1:, 1] = np.sin(ANGLES)
TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100
TO_KJ = physical_constants["Hartree energy"][0] * N_A / 1000


def geometry(rho, h):
    coords = rho * RADIAL
    coords[0, 2] = h
    return coords


def run_scf(coords):
    atoms = [[s, tuple(map(float, r))] for s, r in zip(SYMBOLS, coords)]
    mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g**", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def energy(rho, h):
    return run_scf(geometry(rho, h)).e_tot


def energy_gradient(coords):
    mf = run_scf(coords)
    return mf.e_tot, mf.nuc_grad_method().kernel()


def slopes(rho, h):
    """Derivatives of E with respect to rho and h."""
    g = energy_gradient(geometry(rho, h))[1]
    return np.array([np.sum(g * RADIAL), g[0, 2]])


def relax_rho(h, guess):
    return newton(lambda r: slopes(r, h)[0], guess, x1=guess + 0.01, tol=1e-6)


def cartesian_hessian(mf):
    blocks = rhf_hessian.Hessian(mf).kernel()
    return blocks.transpose(0, 2, 1, 3).reshape(12, 12)


def rigid_motions(coords):
    """Three translations and three infinitesimal rotations, as columns."""
    axes = np.eye(3)
    moves = [np.tile(a, (4, 1)) for a in axes]
    moves += [np.cross(a, coords) for a in axes]
    return np.array([m.ravel() for m in moves]).T


def internal_eigenvalues(hess, coords, masses):
    """Eigenvalues of the mass-weighted Hessian without rigid motions."""
    root_m = np.sqrt(np.repeat(masses, 3))
    rigid = rigid_motions(coords) * root_m[:, None]
    basis = null_space(rigid.T)
    assert basis.shape[1] == 6
    weighted = hess / np.outer(root_m, root_m)
    return np.linalg.eigvalsh(basis.T @ weighted @ basis)


def height_and_bond(coords):
    normal = np.cross(coords[2] - coords[1], coords[3] - coords[1])
    normal /= np.linalg.norm(normal)
    height = abs(np.dot(coords[0] - coords[1:].mean(axis=0), normal))
    bond = np.linalg.norm(coords[1:] - coords[0], axis=1).mean()
    return height, bond


def free_optimization(start):
    """Minimize over all 12 Cartesian coordinates, with no constraint."""
    def target(x):
        e, g = energy_gradient(x.reshape(4, 3))
        return e, g.ravel()
    res = minimize(target, start.ravel(), jac=True, method="BFGS",
                   options={"gtol": 2e-5, "maxiter": 60})
    assert np.max(np.abs(res.jac)) < 1e-4
    return res.fun, res.x.reshape(4, 3), np.max(np.abs(res.jac))


# Symmetry leaves only a common radial force, even away from the optimum.
rho_start = 2.1
g_start = energy_gradient(geometry(rho_start, 0.0))[1]
radial_slope = np.sum(g_start * RADIAL)
non_radial = np.max(np.abs(g_start - radial_slope / 3 * RADIAL))
assert abs(radial_slope) > 0.05 and non_radial < 1e-6

# Planar stationary point: one variable optimized, all 12 forces tested.
rho_flat = relax_rho(0.0, 1.88)
flat = geometry(rho_flat, 0.0)
mf_flat = run_scf(flat)
e_flat = mf_flat.e_tot
g_flat = np.max(np.abs(mf_flat.nuc_grad_method().kernel()))
assert g_flat < 5e-6
hess_flat = cartesian_hessian(mf_flat)
assert np.max(np.abs(hess_flat @ rigid_motions(flat))) < 5e-4

# Curvatures from energies alone, compared with the analytic Hessian.
def umbrella_quotient(h):
    return 2 * (energy(rho_flat, h) - e_flat) / h**2


k = (4 * umbrella_quotient(0.05) - umbrella_quotient(0.10)) / 3
u = np.array([1, -1 / 3, -1 / 3, -1 / 3])
z_index = np.arange(2, 12, 3)
xy_index = np.setdiff1d(np.arange(12), z_index)
z_block = hess_flat[np.ix_(z_index, z_index)]
assert np.max(np.abs(z_block - k * np.outer(u, u))) < 1e-4
assert np.max(np.abs(hess_flat[np.ix_(z_index, xy_index)])) < 1e-5
stretch = RADIAL.ravel() @ hess_flat @ RADIAL.ravel()
d = 0.02
stretch_fd = (energy(rho_flat + d, 0) + energy(rho_flat - d, 0)
              - 2 * e_flat) / d**2
assert stretch > 0 and abs(stretch_fd / stretch - 1) < 2e-3

plain = internal_eigenvalues(hess_flat, flat, np.ones(4))
assert np.sum(plain < 0) == 1 and abs(plain[0] - 4 * k / 3) < 1e-4
masses = (np.array(mf_flat.mol.atom_mass_list(isotope_avg=True))
          / physical_constants["electron mass in u"][0])
mu = 1 / (1 / masses[0] + 1 / (3 * masses[1]))
weighted_flat = internal_eigenvalues(hess_flat, flat, masses)
assert np.sum(weighted_flat < 0) == 1
assert abs(weighted_flat[0] * mu / k - 1) < 3e-3
waves_flat = np.sqrt(np.abs(weighted_flat)) * TO_CM

# A nudge produces a force away from the plane.
nudge = 0.02
force_nudged = -slopes(rho_flat, nudge)[1]
assert force_nudged > 0 and abs(force_nudged / (-k * nudge) - 1) < 0.01

# Relaxing rho lowers the energy only from fourth order in h.
gain = []
for h in (0.1, 0.2):
    r = relax_rho(h, rho_flat - 0.25 * h**2)
    gain.append(energy(rho_flat, h) - energy(r, h))
gain_ratio = gain[1] / gain[0]
# The allowance covers the sixth-order term at these finite heights.
assert gain[0] > 0 and abs(gain_ratio - 16) < 1.5

# Two unconstrained optimizations: exactly planar, and slightly nudged.
e_stuck, x_stuck, g_stuck = free_optimization(geometry(rho_start, 0.0))
h_stuck, bond_stuck = height_and_bond(x_stuck)
assert h_stuck < 1e-4 and abs(e_stuck - e_flat) < 1e-7
e_free, x_free, g_free = free_optimization(geometry(rho_flat, nudge))
h_free, bond_free = height_and_bond(x_free)

# Pyramid found separately from two symmetry-adapted equations.
solution = root(lambda x: slopes(*x), [1.76, 0.70], method="hybr",
                options={"xtol": 1e-6, "eps": 1e-6})
rho_pyr, h_pyr = solution.x
pyramid = geometry(rho_pyr, h_pyr)
mf_pyr = run_scf(pyramid)
e_pyr = mf_pyr.e_tot
g_pyr = np.max(np.abs(mf_pyr.nuc_grad_method().kernel()))
bond_pyr = height_and_bond(pyramid)[1]
assert g_pyr < 1e-5 and h_pyr > 0.3
assert abs(e_free - e_pyr) < 1e-6
assert abs(h_free - h_pyr) < 2e-3 and abs(bond_free - bond_pyr) < 1e-3
assert abs(energy(rho_pyr, -h_pyr) - e_pyr) < 1e-9
hess_pyr = cartesian_hessian(mf_pyr)
weighted_pyr = internal_eigenvalues(hess_pyr, pyramid, masses)
assert np.all(weighted_pyr > 0)
waves_pyr = np.sqrt(weighted_pyr) * TO_CM
arm1, arm2 = pyramid[1] - pyramid[0], pyramid[2] - pyramid[0]
angle = np.degrees(np.arccos(arm1 @ arm2 / bond_pyr**2))

# Relaxed path; its integrated slope must reproduce the energy drop.
path = [(0.0, rho_flat, e_flat, 0.0, e_flat)]
for fraction in (0.25, 0.50, 0.75):
    h = fraction * h_pyr
    r = relax_rho(h, rho_flat + (rho_pyr - rho_flat) * fraction**2)
    e, g = energy_gradient(geometry(r, h))
    path.append((h, r, e, g[0, 2], energy(rho_flat, h)))
path.append((h_pyr, rho_pyr, e_pyr, slopes(rho_pyr, h_pyr)[1],
             energy(rho_flat, h_pyr)))
path = np.array(path)
assert np.all(np.diff(path[:, 2]) < 0)
boole = np.array([7, 32, 12, 32, 7]) * 2 / 45 * h_pyr / 4
work = boole @ path[:, 3]
barrier = e_flat - e_pyr
assert barrier > 0 and abs(work + barrier) < 2e-5

print("NH3, RHF/6-31G**")
print(f"mass of N: {masses[0]:.1f} m_e")
print(f"mass of H: {masses[1]:.1f} m_e")
print(f"umbrella reduced mass mu: {mu:.1f} m_e")
print("-- planar, before optimization --")
print(f"starting N-H length: {rho_start:.2f} bohr")
print(f"slope dE/drho there: {radial_slope:.5f} Eh/bohr")
print(f"largest non-radial gradient part: {non_radial:.1e} Eh/bohr")
print("-- planar stationary point --")
print(f"N-H length: {rho_flat:.4f} bohr")
print(f"energy: {e_flat:.6f} Eh")
print(f"largest of 12 gradient components: {g_flat:.1e} Eh/bohr")
print(f"stretch curvature d2E/drho2: {stretch:.4f} Eh/bohr^2")
print(f"umbrella curvature k (energies): {k:.5f} Eh/bohr^2")
print(f"N,N element of z Hessian: {z_block[0, 0]:.5f} Eh/bohr^2")
print(f"N,H element of z Hessian: {z_block[0, 1]:.5f} Eh/bohr^2")
print(f"H,H' element of z Hessian: {z_block[1, 2]:.5f} Eh/bohr^2")
print(f"4k/3: {4 * k / 3:.5f} Eh/bohr^2")
print("six internal Cartesian eigenvalues (Eh/bohr^2):")
print("  " + " ".join(f"{v:.5f}" for v in plain))
print(f"number of negative eigenvalues: {np.sum(plain < 0)}")
print(f"imaginary wavenumber, magnitude: {waves_flat[0]:.1f} cm^-1")
print("five real wavenumbers (cm^-1):")
print("  " + " ".join(f"{v:.1f}" for v in waves_flat[1:]))
print("-- leaving the plane --")
print(f"nudge of N: {nudge:.2f} bohr")
print(f"outward force on nudged N: {force_nudged:.6f} Eh/bohr")
print(f"relaxation gain at h=0.1 bohr: {gain[0]:.3e} Eh")
print(f"relaxation gain at h=0.2 bohr: {gain[1]:.3e} Eh")
print(f"ratio of gains (fourth order: 16): {gain_ratio:.2f}")
print("-- free optimization in 12 coordinates --")
print(f"planar start, final height: {h_stuck:.1e} bohr")
print(f"planar start, final energy: {e_stuck:.6f} Eh")
print(f"planar start, largest gradient: {g_stuck:.1e} Eh/bohr")
print(f"nudged start, final height: {h_free:.4f} bohr")
print(f"nudged start, final energy: {e_free:.6f} Eh")
print(f"nudged start, largest gradient: {g_free:.1e} Eh/bohr")
print("-- path: h, rho (bohr); relaxed E, fixed-rho E")
print("   relative to plane (mEh); dE/dh (mEh/bohr) --")
for h, r, e, slope, e_fixed in path:
    print(f"  {h:.4f} {r:.4f} {1e3 * (e - e_flat):.3f} "
          f"{1e3 * (e_fixed - e_flat):.3f} {1e3 * slope + 0.0:.3f}")
print(f"integral of dE/dh along path: {work:.6f} Eh")
print("-- pyramidal minimum --")
print(f"N-H length: {bond_pyr:.4f} bohr")
print(f"height h: {h_pyr:.4f} bohr")
print(f"H-N-H angle: {angle:.2f} degrees")
print(f"energy: {e_pyr:.6f} Eh")
print(f"largest gradient component: {g_pyr:.1e} Eh/bohr")
print("six real wavenumbers (cm^-1):")
print("  " + " ".join(f"{v:.1f}" for v in waves_pyr))
print(f"barrier: {barrier:.6f} Eh = {barrier * TO_KJ:.2f} kJ/mol")
print("ALL CHECKS PASSED")
```

Running it gives:

```
NH3, RHF/6-31G**
mass of N: 25533.2 m_e
mass of H: 1837.5 m_e
umbrella reduced mass mu: 4533.6 m_e
-- planar, before optimization --
starting N-H length: 2.10 bohr
slope dE/drho there: 0.27275 Eh/bohr
largest non-radial gradient part: 3.4e-15 Eh/bohr
-- planar stationary point --
N-H length: 1.8644 bohr
energy: -56.186598 Eh
largest of 12 gradient components: 9.5e-13 Eh/bohr
stretch curvature d2E/drho2: 1.6891 Eh/bohr^2
umbrella curvature k (energies): -0.07774 Eh/bohr^2
N,N element of z Hessian: -0.07774 Eh/bohr^2
N,H element of z Hessian: 0.02591 Eh/bohr^2
H,H' element of z Hessian: -0.00864 Eh/bohr^2
4k/3: -0.10365 Eh/bohr^2
six internal Cartesian eigenvalues (Eh/bohr^2):
  -0.10365 0.15773 0.15773 0.56304 1.47393 1.47393
number of negative eigenvalues: 1
imaginary wavenumber, magnitude: 908.8 cm^-1
five real wavenumbers (cm^-1):
  1713.5 1713.5 3841.9 4067.0 4067.0
-- leaving the plane --
nudge of N: 0.02 bohr
outward force on nudged N: 0.001552 Eh/bohr
relaxation gain at h=0.1 bohr: 4.359e-06 Eh
relaxation gain at h=0.2 bohr: 6.808e-05 Eh
ratio of gains (fourth order: 16): 15.62
-- free optimization in 12 coordinates --
planar start, final height: 5.7e-16 bohr
planar start, final energy: -56.186598 Eh
planar start, largest gradient: 1.6e-07 Eh/bohr
nudged start, final height: 0.6858 bohr
nudged start, final energy: -56.195332 Eh
nudged start, largest gradient: 1.4e-05 Eh/bohr
-- path: h, rho (bohr); relaxed E, fixed-rho E
   relative to plane (mEh); dE/dh (mEh/bohr) --
  0.0000 1.8644 0.000 0.000 0.000
  0.1714 1.8577 -1.102 -1.065 -12.386
  0.3428 1.8379 -3.933 -3.381 -19.315
  0.5142 1.8057 -7.146 -4.658 -16.197
  0.6857 1.7625 -8.735 -2.042 -0.000
integral of dE/dh along path: -0.008734 Eh
-- pyramidal minimum --
N-H length: 1.8912 bohr
height h: 0.6857 bohr
H-N-H angle: 107.63 degrees
energy: -56.195332 Eh
largest gradient component: 7.6e-11 Eh/bohr
six real wavenumbers (cm^-1):
  1141.8 1810.3 1810.3 3706.4 3843.4 3843.4
barrier: 0.008735 Eh = 22.93 kJ/mol
ALL CHECKS PASSED
```
